# Passive quenching of a single-photon avalanche diode: asymptotic current and latching

## The problem

A single-photon avalanche diode is biased above its breakdown voltage, so that one photogenerated carrier can start a self-sustaining avalanche. The current must then be stopped before another photon can be detected. In passive quenching this is done by a large series resistor, the ballast.

The supply exceeds the breakdown voltage by 5 V, the ballast is 200 kilohm, and the conducting diode has a resistance of 1 kilohm. The latching level of the diode is 100 µA.

(a) Towards what value does the avalanche current tend while the diode conducts?

(b) Does the avalanche quench, or does the diode latch, that is, stay in conduction?

(c) The total capacitance across the diode is 3 pF. How long after its start does the avalanche quench?

**Symbols.** $V_A$ is the constant supply voltage, $V_B$ the breakdown voltage and $V_E=V_A-V_B$ the excess bias. $R_L$ is the ballast, $R_d$ the diode resistance and $C$ the capacitance. $V$ is the magnitude of the reverse voltage across the diode, and $I$ is the avalanche current, counted positive in the direction in which it discharges $C$.

**Model.** While it conducts, the diode behaves as a constant voltage $V_B$ in series with a constant $R_d$. The avalanche builds up instantaneously. When it has stopped, the diode carries no current.

**The latching level.** An avalanche is kept alive by random ionisation events. If at some moment no carrier is left in the high-field region, it stops. The smaller the current, the fewer carriers are present and the more likely such a moment becomes. The latching level $I_q$ summarises this in one number: well above it the avalanche persists, well below it the avalanche soon dies. It is a property of the diode, which the circuit equations do not supply. Here it is treated as a sharp threshold: conduction ends when the falling current reaches $I_q$.

## Hints

1. In a steady state the voltage across the capacitor is constant. What does this say about the capacitor current, and hence about the currents in the ballast and the diode?
2. The supply voltage is shared between the ballast, the diode resistance and the breakdown voltage. Which part of it is left to drive current through the resistances?
3. For (b), ask whether the current has to pass through the latching level on its way to the asymptote.
4. For (c), the capacitor voltage cannot jump. Find the diode voltage just before the avalanche starts; it fixes the initial current. Then write the current balance at the node joining ballast, diode and capacitor.

## Solution

### (a) The asymptotic current

The current arriving through the ballast is

$$I_L=\frac{V_A-V}{R_L},$$

and the current leaving through the conducting diode is

$$I=\frac{V-V_B}{R_d}.$$

The capacitor takes the difference, $C\,dV/dt=I_L-I$. In the steady state $dV/dt=0$, so $I_L=I$. Call this common value $I_f$. The two relations then read

$$V_A-V=I_fR_L,\qquad V-V_B=I_fR_d .$$

Adding them removes the unknown $V$:

$$V_A-V_B=I_f(R_L+R_d)\quad\Rightarrow\quad I_f=\frac{V_E}{R_L+R_d}.$$

The breakdown voltage enters only through the excess bias, and the capacitance does not enter at all. With the given values,

$$I_f=\frac{5.0\ \text{V}}{201\ \text{k}\Omega}=24.9\ \mu\text{A}.$$

The round figure of 25 µA follows from $V_E/R_L$, with the diode resistance dropped. Its relative error can be found directly:

$$\frac{V_E/R_L}{I_f}-1=\frac{R_L+R_d}{R_L}-1=\frac{R_d}{R_L}=0.50\ \%.$$

The estimate is too high by this fraction of $I_f$, which does not matter for the comparison in (b).

For a breakdown voltage of 30 V, the diode voltage in this state would be $V_B+I_fR_d=30.025$ V. Nearly the whole excess bias has moved from the diode to the ballast, and this is how the ballast starves the avalanche.

### (b) Quenching or latching

The ratio of the two currents is

$$\frac{I_f}{I_q}=\frac{24.9\ \mu\text{A}}{100\ \mu\text{A}}=0.249 .$$

The asymptote lies a factor of 4.0 below the latching level. The current starts far above that level, as (c) shows, and must cross it on the way down. The avalanche therefore quenches.

In this model the current never arrives at 24.9 µA, because the avalanche ends at 100 µA. The asymptotic current is the value the circuit would impose if the avalanche survived. Its use is as a criterion: the circuit can quench the diode if $I_f<I_q$.

### (c) The quench time

Before the avalanche no current flows through the ballast, so there is no voltage drop across it and $V=V_A$. The capacitor holds this voltage at the instant the avalanche starts. The initial current is therefore

$$I_0=\frac{V_A-V_B}{R_d}=\frac{V_E}{R_d}=\frac{5.0\ \text{V}}{1.0\ \text{k}\Omega}=5.0\ \text{mA}.$$

At this instant the ballast carries no current, so the capacitor supplies all of it. The node equation is

$$C\frac{dV}{dt}=\frac{V_A-V}{R_L}-\frac{V-V_B}{R_d}.$$

To obtain an equation for the current, insert $V=V_B+IR_d$. Then $dV/dt=R_d\,dI/dt$ and $V_A-V=V_E-IR_d$, so that

$$CR_d\frac{dI}{dt}=\frac{V_E-IR_d}{R_L}-I=\frac{V_E}{R_L}-I\,\frac{R_L+R_d}{R_L}.$$

Multiplying by $R_L/(R_L+R_d)$ makes the coefficient of $I$ on the right equal to $-1$:

$$\tau\frac{dI}{dt}=I_f-I,\qquad \tau=C\,\frac{R_LR_d}{R_L+R_d}.$$

The time constant contains the two resistances in parallel, since the capacitor sees both. The difference $I-I_f$ obeys $d(I-I_f)/dt=-(I-I_f)/\tau$ and decays exponentially from its initial value $I_0-I_f$:

$$I(t)=I_f+(I_0-I_f)\,e^{-t/\tau}.$$

Quenching occurs when $I(t_q)=I_q$. Isolating the exponential gives

$$e^{-t_q/\tau}=\frac{I_q-I_f}{I_0-I_f}.$$

The logarithm of both sides, with the sign absorbed by inverting the fraction, is

$$t_q=\tau\ln\frac{I_0-I_f}{I_q-I_f}.$$

For $I_0>I_q$ this is a finite positive time if $I_f<I_q$. As $I_f$ approaches $I_q$ from below, the denominator tends to zero and $t_q$ grows without limit. If $I_f>I_q$, no crossing exists and the diode latches. This confirms the criterion used in (b).

For the numbers, kilohm times picofarad gives nanoseconds:

$$\tau=3.0\ \text{pF}\times\frac{200\times1.0}{201}\ \text{k}\Omega=2.985\ \text{ns},$$

$$t_q=2.985\ \text{ns}\times\ln\frac{5000-24.9}{100-24.9}=12.5\ \text{ns}.$$

Direct numerical integration of the node equation with the same values also puts the crossing at 12.5 ns. At that moment the diode voltage is $V_B+I_qR_d$, which is 30.10 V for $V_B=30$ V.

### Two limits

For a very large ballast, $I_f\to0$ and $\tau\to R_dC$. The ballast then feeds no current into the node while the capacitor discharges through the diode, and $t_q\to R_dC\ln(I_0/I_q)$. A larger ballast hardly speeds up quenching once $R_L\gg R_d$ and $I_f\ll I_q$.

For a vanishing ballast, $I_f\to V_E/R_d=I_0$. The supply then holds the diode at its full excess bias, the current does not fall, and the diode latches whenever $I_0>I_q$.

### How much the sharp threshold matters

Near the crossing the current falls at the rate

$$-\frac{dI}{dt}=\frac{I_q-I_f}{\tau}.$$

A small change $\delta I_q$ of the level therefore shifts the quench time by

$$\delta t_q=-\frac{\tau}{I_q-I_f}\,\delta I_q .$$

The closer the asymptote lies to the level, the more a given uncertainty of the level is magnified in time. This is a reason to ask for a clear margin and not merely for $I_f<I_q$.

For larger changes the full formula is needed. With everything else fixed, a level of 50 µA gives 15.8 ns and a level of 200 µA gives 10.0 ns. The diode quenches in both cases. The verdict of (b) would change only if the level lay below 24.9 µA.

### Comparison with real diodes

The breakdown voltage of 30 V and the capacitance of 3 pF are rough typical values for a thin-junction silicon diode with its connections. A ballast of a few hundred kilohm, a diode resistance of the order of 1 kilohm and a latching level of about 100 µA are also of the usual size. Real devices depart from the model in several ways.

- **Temperature.** The breakdown voltage rises with temperature, here by a rough 30 mV/K. Cooling by 20 K at fixed supply voltage lowers it by 0.60 V, so the excess bias becomes 5.60 V and $I_f$ rises to 27.9 µA. This is the largest shift of $I_f$ among those estimated here.
- **Self-heating.** A persistent current near $I_f$ would dissipate 0.74 mW. With a rough thermal resistance of 1 K/mW the junction warms by 0.74 K, and $I_f$ falls by 0.11 µA. The short heating by the initial current is not included.
- **Diode resistance.** In a real diode $R_d$ is not strictly constant. Halving it gives $I_f=24.94$ µA and doubling it gives 24.75 µA, because the ballast dominates the sum.
- **Build-up and fluctuations.** A real avalanche needs time to grow, and the capacitor discharges meanwhile, so 5 mA overestimates the peak current. The end of the avalanche is random, so real quench times scatter. The model gives no size for this scatter.

None of the estimated shifts brings $I_f$ near 100 µA. The quench time is less certain than the verdict, as the results for 50 and 200 µA show.

## Variation 1: the design limits

*How small may the ballast be at 5 V excess bias, and how large may the excess bias be with the 200 kilohm ballast, before the diode latches?*

The boundary is $I_f=I_q$, that is, $V_E=I_q(R_L+R_d)$. Solving for the ballast at fixed excess bias gives

$$R_{L,\min}=\frac{V_E}{I_q}-R_d=\frac{5.0\ \text{V}}{0.100\ \text{mA}}-1.0\ \text{k}\Omega=49.0\ \text{k}\Omega .$$

At fixed ballast the largest excess bias is

$$V_{E,\max}=I_q(R_L+R_d)=0.100\ \text{mA}\times201\ \text{k}\Omega=20.1\ \text{V}.$$

Both are limiting values at which $t_q$ diverges, so a working design must stay clear of them. As an example from the wrong side, a ballast of 48.02 kilohm at 5 V gives a steady current of 102 µA. Numerical integration of the node equation for this case shows the current settling there without crossing 100 µA.

The second limit assumes that $V_B$, $R_d$ and $I_q$ keep their values at four times the original excess bias. It is therefore the less reliable of the two.

## Variation 2: the price of a large ballast

*After quenching, how long does the diode take to regain 99 % of its excess bias?*

The diode no longer conducts, so the ballast current charges the capacitor:

$$C\frac{dV}{dt}=\frac{V_A-V}{R_L}.$$

Let $u=V_A-V$ be the missing voltage. Since $V_A$ is constant, $du/dt=-dV/dt=-u/(R_LC)$, and $u$ decays with the time constant

$$R_LC=200\ \text{k}\Omega\times3.0\ \text{pF}=600\ \text{ns}.$$

At the moment of quenching $V=V_B+I_qR_d$, so the missing voltage starts at

$$u_0=V_E-I_qR_d=5.0\ \text{V}-0.1\ \text{V}=4.9\ \text{V}.$$

It must fall to 1 % of the excess bias, which is 0.05 V. The time needed is

$$t_r=R_LC\,\ln\frac{u_0}{0.01\,V_E}=600\ \text{ns}\times\ln\frac{4.9}{0.05}=2751\ \text{ns}\approx2.75\ \mu\text{s}.$$

Quenching takes 12.5 ns and recovery takes microseconds. The capacitor discharges through the small diode resistance, but it can recharge only through the large ballast. Raising $R_L$ widens the margin against latching and lengthens the recovery in proportion.

The result assumes that no new avalanche starts during the recovery. A carrier that arrives earlier can trigger the diode at a reduced excess bias, and the recharging then begins again.

The numerical output lists the values used here.

## Calculated quantities

```
GIVEN VALUES
excess bias: 5.0 V
ballast: 200 kilohm
diode resistance: 1.0 kilohm
latching level: 100 uA
ROUGH TYPICAL VALUES
breakdown voltage: 30 V
supply voltage: 35 V
total capacitance: 3.0 pF
breakdown temperature coefficient: 30 mV/K
thermal resistance: 1.0 K/mW
ASYMPTOTIC CURRENT
total resistance: 201 kilohm
I_f from formula: 24.876 uA
I_f from numerical load line: 24.876 uA
V_E/R_L, diode resistance dropped: 25.000 uA
overstatement by V_E/R_L: 0.50 %
asymptotic diode voltage: 30.025 V
I_f / latching level: 0.249
latching level / I_f: 4.02
QUENCHING AND RECOVERY
initial current: 5.00 mA
quenching time constant: 2.985 ns
quench time from formula: 12.52 ns
quench time from integration: 12.52 ns
diode voltage at quench: 30.10 V
recovery time constant: 600 ns
recovery to 99 % of excess bias: 2751 ns
DESIGN LIMITS
smallest ballast at given excess bias: 49.0 kilohm
largest excess bias at given ballast: 20.1 V
test ballast that latches: 48.02 kilohm
its steady current: 102.00 uA
NEGLECTED EFFECTS
cooling at fixed supply: 20 K
excess bias after cooling: 5.60 V
I_f after cooling: 27.86 uA
power of a persistent current: 0.744 mW
self-heating: 0.744 K
I_f change by self-heating: -0.111 uA
I_f with half the diode resistance: 24.94 uA
I_f with twice the diode resistance: 24.75 uA
quench time for level 50 uA: 15.79 ns
quench time for level 200 uA: 9.99 ns
```
